# Counting silicon neighbours in a 1,3,5-benzene-bridged organosilicate network: verification in Python

```python
# Result under test: in a fully condensed network of 1,3,5-benzene-bridged
# silicon (one Si-C and three Si-O bonds per Si) each Si has 5 neighbouring Si;
# in silica it has 4. Neighbours: two Si joined by a bond path free of other Si.
# With defects the mean count is (4 - s) p + 2 s^2, where
#   p = fraction of Si-O bonds whose oxygen bridges two silicons,
#   s = probability that a Si-C bond survives (a broken one gives C-H and Si-O).
import random
from collections import Counter
import numpy as np
from scipy.constants import N_A

rnd = random.Random(12345)


class Network:
    """Atoms with element symbols and a list of bonded partners for each."""

    def __init__(self):
        self.symbol, self.partners = [], []

    def add(self, symbol):
        self.symbol.append(symbol)
        self.partners.append([])
        return len(self.symbol) - 1

    def bond(self, i, j):
        self.partners[i].append(j)
        self.partners[j].append(i)

    def silicon_neighbours(self, start):
        """Walk along bonds through non-silicon atoms; collect silicons met."""
        seen, stack, found = {start}, [start], set()
        while stack:
            for j in self.partners[stack.pop()]:
                if j in seen:
                    continue
                seen.add(j)
                if self.symbol[j] == "Si":
                    found.add(j)
                else:
                    stack.append(j)
        return found

    def neighbour_counts(self):
        return [len(self.silicon_neighbours(i))
                for i, sym in enumerate(self.symbol) if sym == "Si"]


def make_rings(n_rings, survival):
    """Benzene rings with silicon at alternate carbons, before condensation."""
    net, open_sites, ring_of = Network(), [], {}
    for ring in range(n_rings):
        carbon = [net.add("C") for _ in range(6)]
        for k in range(6):
            net.bond(carbon[k], carbon[(k + 1) % 6])
            if k % 2:
                net.bond(carbon[k], net.add("H"))
                continue
            si = net.add("Si")
            ring_of[si] = ring
            if rnd.random() < survival:
                net.bond(carbon[k], si)
            else:
                net.bond(carbon[k], net.add("H"))
            open_sites += [si] * (4 - len(net.partners[si]))
    return net, open_sites, ring_of


def add_oxygen(net, pairs, terminal=()):
    for a, b in pairs:
        oxygen = net.add("O")
        net.bond(a, oxygen)
        net.bond(oxygen, b)
    for a in terminal:
        oxygen = net.add("O")
        net.bond(a, oxygen)
        net.bond(oxygen, net.add("H"))


def pair_up(sites):
    return [(sites[i], sites[i + 1]) for i in range(0, len(sites) - 1, 2)]


# Perfect network: random siloxane pairing without double or same-ring bridges
n_rings = 400
perfect, sites, ring_of = make_rings(n_rings, 1.0)
rnd.shuffle(sites)
pairs = pair_up(sites)
while True:
    times = Counter(frozenset(q) for q in pairs)
    bad = [i for i, (a, b) in enumerate(pairs)
           if ring_of[a] == ring_of[b] or times[frozenset((a, b))] > 1]
    if not bad:
        break
    for i in bad:
        j = rnd.randrange(len(pairs))
        if i != j:
            (a, b), (c, d) = pairs[i], pairs[j]
            pairs[i], pairs[j] = (a, d), (c, b)
add_oxygen(perfect, pairs)
perfect_counts = perfect.neighbour_counts()
assert set(perfect_counts) == {5}
atoms = Counter(perfect.symbol)
n_si = atoms["Si"]
assert 2 * atoms["O"] == 3 * n_si and atoms["C"] == 2 * n_si
assert atoms["H"] == n_si

# Split of the count: neighbours on the same ring and across an oxygen
first_si = perfect.symbol.index("Si")
near = perfect.silicon_neighbours(first_si)
same_ring = sum(ring_of[j] == ring_of[first_si] for j in near)
across_oxygen = len(near) - same_ring
assert (same_ring, across_oxygen) == (2, 3)


# One deliberate double oxygen bridge must lower two silicons to four
def other_end(si, excluded):
    for i, q in enumerate(pairs):
        if i != excluded and si in q:
            return i, q[0] if q[1] == si else q[1]


existing = {frozenset(q) for q in pairs}
for i0, (a, b) in enumerate(pairs):
    ia, c = other_end(a, i0)
    ib, d = other_end(b, i0)
    if ring_of[c] != ring_of[d] and frozenset((c, d)) not in existing:
        break
else:
    raise RuntimeError("no place for a double bridge")
changed = list(pairs)
changed[ia], changed[ib] = (a, b), (c, d)
double, _, _ = make_rings(n_rings, 1.0)
add_oxygen(double, changed)
double_counts = Counter(double.neighbour_counts())
assert double_counts == Counter({5: n_si - 2, 4: 2})

# Silica: ideal cristobalite, bonds found from interatomic distances
r_cc, r_sic, r_sio = 0.139, 0.186, 0.162      # nm, rough typical bond lengths
edge = 8 * r_sio / np.sqrt(3)                 # cubic cell for straight Si-O-Si
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
arms = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / 8
silica, position = Network(), []
for cell in np.ndindex(2, 2, 2):
    for site in fcc + np.array(cell):
        for shift in (np.zeros(3), np.full(3, 0.25)):
            silica.add("Si")
            position.append(site + shift)
        for arm in arms:
            silica.add("O")
            position.append(site + arm)
position = np.array(position)
delta = position[:, None] - position[None]
delta -= 2 * np.round(delta / 2)
distance = edge * np.linalg.norm(delta, axis=2)
for i, j in np.argwhere(np.triu(distance < 1.1 * r_sio, 1)):
    silica.bond(int(i), int(j))
silica_counts = silica.neighbour_counts()
assert set(silica_counts) == {4}

# Can one oxygen join two silicons of the same ring? Place them and measure
angles = np.arange(6) * np.pi / 3
carbons = r_cc * np.column_stack([np.cos(angles), np.sin(angles)])
silicons = carbons[::2] * (1 + r_sic / np.linalg.norm(carbons[::2], axis=1)[:, None])
ring_distance = np.linalg.norm(silicons[0] - silicons[1])
assert abs(ring_distance - np.sqrt(3) * (r_cc + r_sic)) < 1e-12
assert ring_distance > 1.5 * 2 * r_sio


# Defective networks: count on random graphs against the mean formula
def mean_formula(p, s):
    return (4 - s) * p + 2 * s**2


def mean_counted(p, s, rings=8000):
    net, free, _ = make_rings(rings, s)
    rnd.shuffle(free)
    used = 2 * round(p * len(free) / 2)
    used = min(used, len(free) - len(free) % 2)
    add_oxygen(net, pair_up(free[:used]), free[used:])
    return float(np.mean(net.neighbour_counts()))


p_film, s_film = 0.90, 0.95                   # rough typical film values
cases = [(p_film, s_film), (p_film, 1.0), (1.0, s_film),
         (2 / 3, 1.0), (1.0, 0.5), (1.0, 0.0)]
counted = [mean_counted(p, s) for p, s in cases]
for (p, s), value in zip(cases, counted):
    # 24000 silicons: sampling error is below 0.01, tolerance about 4 of these
    assert abs(value - mean_formula(p, s)) < 0.04, (p, s, value)

s_needed = max(np.roots([2, -p_film, 4 * p_film - 4]).real)
assert abs(mean_counted(p_film, s_needed) - 4) < 0.04

# Neighbour pairs per volume, from composition and rough densities
mass = {"Si": 28.085, "O": 15.999, "C": 12.011, "H": 1.008}   # g/mol


def per_silicon_mass(net):
    return sum(mass[x] for x in net.symbol) / net.symbol.count("Si")


rho_film, rho_silica = 1.2, 2.2               # g/cm3
m_film, m_silica = per_silicon_mass(perfect), per_silicon_mass(silica)
n_film = rho_film * N_A / m_film * 1e-21
n_silica = rho_silica * N_A / m_silica * 1e-21
pairs_film = n_film * np.mean(perfect_counts) / 2
pairs_silica = n_silica * np.mean(silica_counts) / 2
assert pairs_film < pairs_silica

print("PERFECT NETWORKS")
print(f"silicons in bridged test network: {n_si}")
print(f"neighbours per Si, bridged: min {min(perfect_counts)}, max {max(perfect_counts)}")
print(f"  of these across oxygen: {across_oxygen}, on same ring: {same_ring}")
print(f"silicons in silica test crystal: {len(silica_counts)}")
print(f"neighbours per Si, silica: min {min(silica_counts)}, max {max(silica_counts)}")
print(f"atoms per Si, bridged: O {atoms['O']/n_si:.2f}, C {atoms['C']/n_si:.2f}, "
      f"H {atoms['H']/n_si:.2f}")
print(f"one double bridge: {double_counts[4]} Si with 4, {double_counts[5]} Si with 5")
print("GEOMETRY (rough bond lengths)")
print(f"C-C {r_cc:.3f} nm, Si-C {r_sic:.3f} nm, Si-O {r_sio:.3f} nm")
print(f"Si-Si distance on one ring: {ring_distance:.3f} nm")
print(f"largest Si-Si span of one oxygen: {2*r_sio:.3f} nm")
print("DEFECTS: mean neighbours per Si")
for (p, s), value in zip(cases, counted):
    print(f"p = {p:.3f}, s = {s:.2f}: formula {mean_formula(p, s):.3f}, counted {value:.3f}")
print(f"loss from condensation alone: {5 - mean_formula(p_film, 1):.3f}")
print(f"loss from Si-C breaking alone: {5 - mean_formula(1, s_film):.3f}")
print(f"loss from both: {5 - mean_formula(p_film, s_film):.3f}")
print(f"s needed for a mean of 4 at p = {p_film:.2f}: {s_needed:.3f}")
print("PER VOLUME (rough densities)")
print(f"density: film {rho_film:.1f} g/cm3, silica {rho_silica:.1f} g/cm3")
print(f"mass per mole of Si: film {m_film:.2f} g/mol, silica {m_silica:.2f} g/mol")
print(f"silicons: film {n_film:.2f} per nm3, silica {n_silica:.2f} per nm3")
print(f"neighbour pairs: film {pairs_film:.1f} per nm3, silica {pairs_silica:.1f} per nm3")
print("all assertions hold")
```

Output:

```
PERFECT NETWORKS
silicons in bridged test network: 1200
neighbours per Si, bridged: min 5, max 5
  of these across oxygen: 3, on same ring: 2
silicons in silica test crystal: 64
neighbours per Si, silica: min 4, max 4
atoms per Si, bridged: O 1.50, C 2.00, H 1.00
one double bridge: 2 Si with 4, 1198 Si with 5
GEOMETRY (rough bond lengths)
C-C 0.139 nm, Si-C 0.186 nm, Si-O 0.162 nm
Si-Si distance on one ring: 0.563 nm
largest Si-Si span of one oxygen: 0.324 nm
DEFECTS: mean neighbours per Si
p = 0.900, s = 0.95: formula 4.550, counted 4.550
p = 0.900, s = 1.00: formula 4.700, counted 4.700
p = 1.000, s = 0.95: formula 4.855, counted 4.859
p = 0.667, s = 1.00: formula 4.000, counted 4.000
p = 1.000, s = 0.50: formula 4.000, counted 4.004
p = 1.000, s = 0.00: formula 4.000, counted 4.000
loss from condensation alone: 0.300
loss from Si-C breaking alone: 0.145
loss from both: 0.450
s needed for a mean of 4 at p = 0.90: 0.726
PER VOLUME (rough densities)
density: film 1.2 g/cm3, silica 2.2 g/cm3
mass per mole of Si: film 77.11 g/mol, silica 60.08 g/mol
silicons: film 9.37 per nm3, silica 22.05 per nm3
neighbour pairs: film 23.4 per nm3, silica 44.1 per nm3
all assertions hold
```
